# Proof of the second Hohenberg–Kohn theorem for v-representable densities: verification in Python

```python
# Second Hohenberg-Kohn theorem: E_v[n] = F[n] + int v n >= E0[v] for v-representable n,
# with equality only at a ground-state density of v.  F[n] = <Psi|T+W|Psi>, Psi a ground
# state having density n.  Trial family: ground-state densities n_w of wells w^2 r^2/2, for
# one electron and for two electrons with Coulomb repulsion (Hooke's atom).
# w0: target well, k = w^2, M = int r^2 n, u: radial function.  Atomic units internally.
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants as pc
from pyscf import gto

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10
w0 = 10.0 / EV
t, wt = leg.leggauss(160)
P, j = leg.legvander(t, 61), np.arange(60)
B = (P[:, j] - P[:, j + 2]) / np.sqrt(4 * j + 6)       # basis vanishing at both ends
dB = -(2 * j + 3) * P[:, j + 1] / np.sqrt(4 * j + 6)

def radial(c, V, L, shift=2.0):
    """Lowest state of -c u'' + V u on [0, L]; inverted pencil for good conditioning."""
    r, q, D = L * (t + 1) / 2, wt * L / 2, dB * 2 / L
    S = B.T @ (q[:, None] * B)
    H = c * D.T @ (q[:, None] * D) + B.T @ ((q * V(r))[:, None] * B)
    lam, vec = eigh(S, H + shift * S, subset_by_index=[59, 59])
    u, du = B @ vec[:, 0], D @ vec[:, 0]
    nrm = np.sqrt(q @ u**2)
    return 1 / lam[0] - shift, r, q, u / nrm, du / nrm

def one(w):
    e, r, q, u, du = radial(0.5, lambda r: 0.5 * w**2 * r**2, 9 / np.sqrt(w))
    n = u**2 / (4 * np.pi * r**2)
    return dict(E=e, F=0.5 * q @ du**2, M=q @ (u * r)**2, inv=q @ (u**2 / r),
                n53=q @ (4 * np.pi * r**2 * n**(5 / 3)))

def two(w):
    e, r, q, u, du = radial(1.0, lambda r: w**2 * r**2 / 4 + 1 / r, 12 / np.sqrt(w))
    X = 8 / np.sqrt(w)
    x, qx = X * (t + 1) / 2, wt * X / 2
    a = 4 * w * np.outer(x, r)
    ker = np.exp(-2 * w * (x[:, None] - r[None, :] / 2)**2) * (-np.expm1(-a)) / a
    shell = qx * 4 * np.pi * x**2 * 2 * (2 * w / np.pi)**1.5 * (ker @ (q * u**2))
    T, W = 0.75 * w + q @ du**2, q @ (u**2 / r)
    return dict(E=1.5 * w + e, eps=e, T=T, W=W, F=T + W, N=shell.sum(), M=shell @ x**2,
                inv=shell @ (1 / x), Mwf=1.5 / w + 0.5 * q @ (u * r)**2)

def in_well(d):
    return d['F'] + 0.5 * w0**2 * d['M']

def argmin(f, lo, hi):
    s = minimize_scalar(f, bounds=(lo, hi), method='bounded', options={'xatol': 1e-9})
    return s.x, s.fun

def fci(basis, harmonic):
    """Two electrons, full spatial Hamiltonian matrix, no separation of variables."""
    mol = gto.M(atom='He 0 0 0', basis=basis, verbose=0)
    s, U = eigh(mol.intor('int1e_ovlp'))
    X = U / np.sqrt(s)
    rr = mol.intor('int1e_rr')
    r2, z2 = X.T @ (rr[0] + rr[4] + rr[8]) @ X, X.T @ rr[8] @ X
    kin = X.T @ mol.intor('int1e_kin') @ X
    v = 0.5 * w0**2 * r2 if harmonic else X.T @ mol.intor('int1e_nuc') @ X
    eri = mol.intor('int2e')
    for _ in range(4):
        eri = np.tensordot(eri, X, axes=([0], [0]))
    n, I = len(s), np.eye(len(s))
    TW = np.kron(kin, I) + np.kron(I, kin) + eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    e, c = eigh(TW + np.kron(v, I) + np.kron(I, v), subset_by_index=[0, 3])
    return e, [c[:, i].reshape(n, n) for i in range(4)], TW, v, r2, z2

print(f"hartree = {EV:.4f} eV, bohr = {ANG:.5f} A")
print(f"target: hbar w0 = {w0*EV:.3f} eV, k0 = {w0**2*EV/ANG**2:.4f} eV/A^2")
scan = w0 * np.geomspace(0.2, 5, 40)                   # does not contain w0

# ---- one electron
E1 = one(w0)['E']
assert abs(E1 - 1.5 * w0) < 1e-9
for w in scan:
    d = one(w)
    assert abs(d['F'] - 0.75 * w) < 1e-9
    assert abs(in_well(d) - E1 - 0.75 * (w - w0)**2 / w) < 1e-8 and in_well(d) > E1
print(f"N=1: E0 = {E1*EV:.4f} eV")
for we in (5, 20):
    d = one(we / EV)
    print(f"N=1, hw = {we} eV: F = {d['F']*EV:.4f} eV, int v0 n = "
          f"{0.5*w0**2*d['M']*EV:.4f} eV, E_v0 = {in_well(d)*EV:.4f} eV")

# ---- two electrons: solver against the exact case w = 1/2
rs = sp.symbols('r', positive=True)
us = rs * (1 + rs / 2) * sp.exp(-rs**2 / 8)
eps = sp.simplify((-sp.diff(us, rs, 2) + (rs**2 / 16 + 1 / rs) * us) / us)
assert eps.is_number and abs(two(0.5)['eps'] - float(eps)) < 1e-9
print(f"exact case hw = {0.5*EV:.4f} eV: eps symbolic = {float(eps)*EV:.5f} eV, "
      f"solver = {two(0.5)['eps']*EV:.5f} eV, E = {two(0.5)['E']*EV:.5f} eV")

g = two(w0)
E0 = g['E']
fam = [two(w) for w in scan]
for w, d in zip(scan, fam):
    V = 0.5 * w**2 * d['M']
    assert abs(d['N'] - 2) < 1e-9 and abs(d['M'] / d['Mwf'] - 1) < 1e-9
    assert abs(d['F'] - (d['E'] - V)) < 1e-8 and abs(2 * d['T'] + d['W'] - 2 * V) < 1e-8
    assert in_well(d) > E0 + 1e-6 and in_well(d) > E1
assert np.all(np.diff([d['M'] for d in fam]) < 0)
assert abs(in_well(g) - E0) < 1e-9
print(f"N=2: E0 = {E0*EV:.4f} eV = {E0:.6f} hartree, eps_rel = {g['eps']*EV:.4f} eV")
print("hw/eV   T/eV     W/eV     F/eV     M/A^2   int v0 n/eV  E_v0/eV  excess/eV")
for we in (5, 7.5, 10, 12.5, 15, 20):
    d = two(we / EV)
    print(f"{we:5.1f} {d['T']*EV:8.4f} {d['W']*EV:8.4f} {d['F']*EV:8.4f} {d['M']*ANG**2:8.4f}"
          f" {0.5*w0**2*d['M']*EV:9.4f} {in_well(d)*EV:10.4f} {abs(in_well(d)-E0)*EV:8.4f}")
wm, Em = argmin(lambda w: in_well(two(w)), 0.2 * w0, 5 * w0)
assert abs(wm / w0 - 1) < 1e-4 and abs(Em - E0) < 1e-8
print(f"numerical minimum: hw = {wm*EV:.3f} eV, E_v0 = {Em*EV:.4f} eV")

def deriv(f, x, h=1e-3):
    return (f(x * (1 + h)) - f(x * (1 - h))) / (2 * h * x)

dEdk = deriv(lambda k: two(np.sqrt(k))['E'], w0**2)
assert abs(dEdk / (g['M'] / 2) - 1) < 1e-5
print(f"dE/dk = {dEdk*ANG**2:.5f} A^2, M/2 = {g['M']/2*ANG**2:.5f} A^2")
w1 = 1.5 * w0
slope = deriv(lambda w: in_well(two(w)), w1)
slope_f = 0.5 * (w0**2 - w1**2) * deriv(lambda w: two(w)['M'], w1)
assert abs(slope / slope_f - 1) < 1e-5
print(f"slope at hw = {w1*EV:.1f} eV: direct {slope:.5f}, formula {slope_f:.5f} (eV/eV)")
h, dM = 1e-2 * w0, deriv(lambda w: two(w)['M'], w0)
curv = (in_well(two(w0 + h)) + in_well(two(w0 - h)) - 2 * in_well(g)) / h**2
assert abs(curv / (-w0 * dM) - 1) < 1e-3
print(f"dM/d(hw) at w0 = {dM*ANG**2/EV:.5f} A^2/eV")
print(f"curvature at w0: direct {curv/EV:.4f} 1/eV, formula {-w0*dM/EV:.4f} 1/eV")

# ---- unseparated FCI; 0.01 hartree allows for the slow cusp convergence of s,p,d,f sets
ex = {0: (0.4, 0.65, 1.05, 1.7, 2.8), 1: (0.6, 1.0, 1.6, 2.6), 2: (0.9, 1.6), 3: (1.3,)}
bas = {'He': [[l, [f * w0 / 2, 1.0]] for l in ex for f in ex[l]]}
e, C, TW, v, r2, z2 = fci(bas, True)
Et = 1.5 * w0 + radial(1.0, lambda r: w0**2 * r**2 / 4 + 1 / r + 2 / r**2, 12 / np.sqrt(w0))[0]
Mf = 2 * np.trace(C[0].T @ r2 @ C[0])
assert 0 < e[0] - E0 < 0.01 and 0 < e[1] - Et < 0.01 and abs(Mf / g['M'] - 1) < 0.01
assert np.allclose(C[0], C[0].T, atol=1e-7) and 0.05 < Et - E0 < w0
print(f"FCI (5s4p2d1f): E0 = {e[0]*EV:.4f} eV, M = {Mf*ANG**2:.4f} A^2, triplet = {e[1]*EV:.4f} eV")
print(f"separated: triplet l=1 level = {Et*EV:.4f} eV, gap = {(Et-E0)*EV:.4f} eV")
trip = C[1:]
assert all(np.allclose(A, -A.T, atol=1e-7) for A in trip)
zz, rot = eigh(np.array([[2 * np.trace(A.T @ z2 @ Bm) for Bm in trip] for A in trip]))
tot = []
for i in (0, 2):
    A = sum(rot[m, i] * trip[m] for m in range(3))
    tot.append(A.ravel() @ TW @ A.ravel() + np.trace(v @ (2 * A @ A.T)))
    print(f"parallel spins: int z^2 n = {zz[i]*ANG**2:.4f} A^2, FCI <T+W> + int v n = {tot[-1]*EV:.4f} eV")
assert zz[2] > 1.2 * zz[0] and abs(tot[0] - tot[1]) < 1e-8 and abs(tot[0] - Et) < 0.01

# ---- targets outside the family
EH = radial(0.5, lambda r: -1 / r, 40.0)[0]
wH, EHm = argmin(lambda w: one(w)['F'] - one(w)['inv'], 0.1, 3)
assert abs(EH + 0.5) < 1e-9 and EHm > EH
assert abs(wH / (16 / (9 * np.pi)) - 1) < 1e-4 and abs(EHm + 4 / (3 * np.pi)) < 1e-8
print(f"H: E0 = {EH*EV:.4f} eV, family minimum = {EHm*EV:.4f} eV at hw = {wH*EV:.3f} eV,"
      f" excess = {(EHm-EH)*EV:.4f} eV")
EHe = fci('cc-pvqz', False)[0][0]
wHe, EHem = argmin(lambda w: two(w)['F'] - 2 * two(w)['inv'], 0.3, 5)
assert 0.4 < wHe < 4.9 and EHem > EHe
d = two(wHe)
print(f"He: FCI/cc-pVQZ = {EHe*EV:.3f} eV = {EHe:.5f} hartree")
print(f"He family minimum at hw = {wHe*EV:.2f} eV: F = {d['F']*EV:.3f} eV, int v n = "
      f"{-2*d['inv']*EV:.3f} eV")
print(f"He family minimum = {EHem*EV:.3f} eV, above FCI by {(EHem-EHe)*EV:.3f} eV")

# ---- the bound fails for wrong N and for an approximate functional
assert in_well(one(w0)) < E0
print(f"wrong N: N=1 density gives {in_well(one(w0))*EV:.4f} eV, N=2 E0 = {E0*EV:.4f} eV")
cTF = 0.3 * (6 * np.pi**2)**(2 / 3)
m = np.arange(-30, 31)**2
m2 = (m[:, None, None] + m[None, :, None] + m[None, None, :]).ravel()
occ = m2[m2 <= 900]                                    # plane waves in a unit box, one spin
c_sum = 2 * np.pi**2 * occ.sum() / len(occ)**(5 / 3)
assert abs(c_sum / cTF - 1) < 1e-3
a = cTF * 0.6**1.5 / np.pi
wT, ET = argmin(lambda w: cTF * one(w)['n53'] + 0.5 * w0**2 * one(w)['M'], 0.2 * w0, 5 * w0)
assert abs(ET - np.sqrt(3 * a) * w0) < 1e-7 and abs(wT / (w0 * np.sqrt(0.75 / a)) - 1) < 1e-4
assert ET < E1 - 1e-3
print(f"TF constant (atomic units): formula {cTF:.4f}, sum over {len(occ)} waves {c_sum:.4f}")
print(f"TF on Gaussian: a = {a:.4f} (dimensionless)")
print(f"TF N=1 minimum over Gaussians = {ET*EV:.4f} eV at hw = {wT*EV:.3f} eV, below E0 by {(E1-ET)*EV:.4f} eV")
print("success")
```

It prints:

```
hartree = 27.2114 eV, bohr = 0.52918 A
target: hbar w0 = 10.000 eV, k0 = 13.1234 eV/A^2
N=1: E0 = 15.0000 eV
N=1, hw = 5 eV: F = 3.7500 eV, int v0 n = 15.0000 eV, E_v0 = 18.7500 eV
N=1, hw = 20 eV: F = 15.0000 eV, int v0 n = 3.7500 eV, E_v0 = 18.7500 eV
exact case hw = 13.6057 eV: eps symbolic = 34.01423 eV, solver = 34.01423 eV, E = 54.42277 eV
N=2: E0 = 41.4664 eV = 1.523862 hartree, eps_rel = 26.4664 eV
hw/eV   T/eV     W/eV     F/eV     M/A^2   int v0 n/eV  E_v0/eV  excess/eV
  5.0   6.4167   6.6081  13.0248   5.9258   38.8831    51.9079  10.4415
  7.5   9.7574   8.4939  18.2513   3.7942   24.8966    43.1479   1.6815
 10.0  13.1426  10.1208  23.2634   2.7741   18.2030    41.4664   0.0000
 12.5  16.5600  11.5748  28.1348   2.1797   14.3024    42.4372   0.9708
 15.0  20.0023  12.9023  32.9046   1.7918   11.7571    44.6616   3.1952
 20.0  26.9431  15.2824  42.2255   1.3177    8.6461    50.8716   9.4052
numerical minimum: hw = 10.000 eV, E_v0 = 41.4664 eV
dE/dk = 1.38706 A^2, M/2 = 1.38706 A^2
slope at hw = 15.0 eV: direct 1.05057, formula 1.05057 (eV/eV)
dM/d(hw) at w0 = -0.30074 A^2/eV
curvature at w0: direct 0.3947 1/eV, formula 0.3947 1/eV
FCI (5s4p2d1f): E0 = 41.4858 eV, M = 2.7768 A^2, triplet = 48.3358 eV
separated: triplet l=1 level = 48.3320 eV, gap = 6.8656 eV
parallel spins: int z^2 n = 0.8284 A^2, FCI <T+W> + int v n = 48.3358 eV
parallel spins: int z^2 n = 1.7233 A^2, FCI <T+W> + int v n = 48.3358 eV
H: E0 = -13.6057 eV, family minimum = -11.5489 eV at hw = 15.398 eV, excess = 2.0568 eV
He: FCI/cc-pVQZ = -78.979 eV = -2.90241 hartree
He family minimum at hw = 46.13 eV: F = 88.541 eV, int v n = -151.118 eV
He family minimum = -62.577 eV, above FCI by 16.402 eV
wrong N: N=1 density gives 15.0000 eV, N=2 E0 = 41.4664 eV
TF constant (atomic units): formula 4.5578, sum over 113081 waves 4.5578
TF on Gaussian: a = 0.6743 (dimensionless)
TF N=1 minimum over Gaussians = 14.2225 eV at hw = 10.547 eV, below E0 by 0.7775 eV
success
```
